# Sheet resistance from a symmetric van der Pauw measurement: a numerical check

```python
# Result under test: a thin uniform sheet without holes, with four small edge
# contacts A, B, C, D in order, obeys
#     exp(-pi R1/Rs) + exp(-pi R2/Rs) = 1,
# so equal readings R1 = R2 = R give Rs = pi R / ln 2.
# R1 = (V_D - V_C)/I for current in at A, out at B (ohm)
# R2 = (V_A - V_D)/I for current in at B, out at C (ohm)
# Rs = sheet resistance (ohm per square)
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import splu


def solve_sheet_resistance(r1, r2):
    """Root of the van der Pauw equation for two positive readings."""
    total = r1 + r2
    return brentq(lambda rs: np.exp(-np.pi * r1 / rs)
                  + np.exp(-np.pi * r2 / rs) - 1,
                  0.1 * total, 100 * total, xtol=1e-12)


def network_readings(cells, contacts, ratio=1.0):
    """Both readings of a resistor network with sqrt(rho_x rho_y) = 1.

    cells: boolean array of conducting square cells; ratio = rho_y/rho_x.
    Each cell gives half a bond to each of its four sides.
    """
    nx, ny = cells.shape
    ix, iy = np.nonzero(cells)

    def node(i, j):
        return i * (ny + 1) + j

    gx, gy = np.sqrt(ratio), 1 / np.sqrt(ratio)
    bonds = [(node(ix, iy), node(ix + 1, iy), gx / 2),
             (node(ix, iy + 1), node(ix + 1, iy + 1), gx / 2),
             (node(ix, iy), node(ix, iy + 1), gy / 2),
             (node(ix + 1, iy), node(ix + 1, iy + 1), gy / 2)]
    rows, cols, vals = [], [], []
    for p, q, g in bonds:
        weight = np.full(len(p), g)
        rows += [p, q, p, q]
        cols += [p, q, q, p]
        vals += [weight, weight, -weight, -weight]
    size = (nx + 1) * (ny + 1)
    matrix = coo_matrix((np.concatenate(vals),
                         (np.concatenate(rows), np.concatenate(cols))),
                        shape=(size, size)).tocsr()
    used = np.flatnonzero(matrix.diagonal() > 0)
    free = used[1:]                     # first used node is grounded
    factor = splu(matrix[free][:, free].tocsc())
    a, b, c, d = [node(i, j) for i, j in contacts]

    def reading(source, sink, plus, minus):
        current = np.zeros(size)
        current[source], current[sink] = 1, -1
        voltage = np.zeros(size)
        voltage[free] = factor.solve(current[free])
        return voltage[plus] - voltage[minus]

    return reading(a, b, d, c), reading(b, c, a, d)


def disc_with_finite_contacts(half_angle, order=10):
    """Four-terminal and two-terminal resistance of a disc with Rs = 1.

    Four equipotential edge arcs; the current density on each arc is a
    Chebyshev series over sqrt(1-t^2), with t from -1 to 1 along the arc.
    """
    t = np.cos((np.arange(order) + 0.5) * np.pi / order)
    degree = np.arange(order)
    cheb = np.cos(np.outer(np.arccos(t), degree))
    log_part = -np.pi * cheb / np.maximum(degree, 1)
    log_part[:, 0] = -np.pi * np.log(2)
    centres = np.arange(4) * np.pi / 2
    size = 4 * order
    system = np.zeros((size + 4, size + 4))
    for k in range(4):
        rk = slice(k * order, (k + 1) * order)
        for m in range(4):
            cm = slice(m * order, (m + 1) * order)
            gap = (centres[k] - centres[m]
                   + half_angle * (t[:, None] - t[None, :]))
            if k == m:
                smooth = np.log(half_angle * np.sinc(gap / (2 * np.pi)))
                block = log_part + smooth @ cheb * np.pi / order
            else:
                kernel = np.log(np.abs(2 * np.sin(gap / 2)))
                block = kernel @ cheb * np.pi / order
            system[rk, cm] = -block / np.pi
        system[rk, size + k] = -1       # potential of this contact
        system[size + k, k * order] = np.pi   # its net current
    rhs = np.zeros(size + 4)
    rhs[size], rhs[size + 1] = 1, -1
    potential = np.linalg.solve(system, rhs)[size:]
    return potential[3] - potential[2], potential[0] - potential[1]


# Symbolic test from the potentials of edge sources on a half-plane.
a, b, c = sp.symbols("a b c", positive=True)
xa, xb, xc, xd = sp.Integer(0), a, a + b, a + b + c


def half_plane_potential(x, source, sink):
    return -sp.log(sp.Abs(x - source)) + sp.log(sp.Abs(x - sink))


scaled_r1 = (half_plane_potential(xd, xa, xb)
             - half_plane_potential(xc, xa, xb))
scaled_r2 = (half_plane_potential(xa, xb, xc)
             - half_plane_potential(xd, xb, xc))
assert sp.simplify(sp.exp(-scaled_r1) + sp.exp(-scaled_r2) - 1) == 0

# Main numerical example.
reading = 70.0                          # ohm
sheet = np.pi * reading / np.log(2)     # ohm per square
assert abs(solve_sheet_resistance(reading, reading) / sheet - 1) < 1e-10

# Resistor-network tests; tolerances cover the finite mesh.
n = 60
full = np.ones((n, n), dtype=bool)
corners = [(0, 0), (n, 0), (n, n), (0, n)]
midsides = [(n // 2, 0), (n, n // 2), (n // 2, n), (0, n // 2)]
square = network_readings(full, corners)
assert abs(square[0] * np.pi / np.log(2) - 1) < 2e-3
uneven = network_readings(full, [(10, 0), (n, 20), (35, n), (0, 45)])
uneven_sheet = solve_sheet_resistance(*uneven)
assert abs(uneven[0] / uneven[1] - 1) > 0.02
assert abs(uneven_sheet - 1) < 5e-3
notched = full.copy()
notched[40:, 40:] = False
notch_readings = network_readings(notched, [(0, 0), (n, 0), (40, n), (0, n)])
notch_sheet = solve_sheet_resistance(*notch_readings)
assert abs(notch_sheet - 1) < 1e-2
holed = full.copy()
holed[20:40, 20:40] = False
hole_factor = solve_sheet_resistance(*network_readings(holed, corners))
assert hole_factor > 1.05

# Anisotropy: the method must return the geometric mean, here 1.
ratio = 1.2
aniso_corner = network_readings(full, corners, ratio)
aniso_mid = network_readings(full, midsides, ratio)
assert abs(solve_sheet_resistance(*aniso_corner) - 1) < 3e-3
assert abs(aniso_corner[0] / aniso_corner[1] - 1) > 0.05
assert abs(aniso_mid[0] / aniso_mid[1] - 1) < 1e-6
assert abs(solve_sheet_resistance(*aniso_mid) - 1) < 5e-3

# Finite contacts on the disc.
diameter_mm, contact_mm = 10.0, 0.5
alpha = contact_mm / diameter_mm        # half-angle of a contact, rad
four_terminal, two_terminal = disc_with_finite_contacts(alpha)
point_value = np.log(2) / np.pi
contact_loss = 1 - four_terminal / point_value
contact_law = alpha**2 / (4 * np.log(2))
assert abs(contact_loss / contact_law - 1) < 0.02
tiny_terminal, _ = disc_with_finite_contacts(1e-3)
assert abs(tiny_terminal / point_value - 1) < 1e-6
two_terminal_estimate = 2 / np.pi * np.log(2 * np.sqrt(2) / alpha)
assert abs(two_terminal / two_terminal_estimate - 1) < 0.01

# Graphene transport; density and velocity are rough assumed inputs.
density_cm2 = 1e13
velocity = 1e6                          # m/s
temperature = 300.0                     # K
density = density_cm2 * 1e4             # m^-2
mobility = 1 / (const.e * density * sheet)       # m^2/Vs
k_fermi = np.sqrt(np.pi * density)
fermi = const.hbar * velocity * k_fermi          # J
free_path = const.h / (2 * const.e**2 * k_fermi * sheet)


def carrier_density(energy):
    return energy**2 / (np.pi * (const.hbar * velocity)**2)


step = 1e-4 * fermi
states = (carrier_density(fermi + step)
          - carrier_density(fermi - step)) / (2 * step)
einstein_sigma = const.e**2 * states * velocity * free_path / 2
assert abs(einstein_sigma * sheet - 1) < 1e-6
assert free_path < 1e-3 * contact_mm * 1e-3
assert fermi > 5 * const.k * temperature

# Other neglected effects, sized with rough assumed inputs.
current = 100e-6                        # A
substrate_rho = 1e5                     # ohm cm
substrate_cm = 0.035                    # cm
kappa = 3.0                             # W/(cm K)
temp_coeff = 2e-3                       # relative change per K
leak = sheet * substrate_cm / substrate_rho
power = current**2 * two_terminal * sheet
heating = power / (kappa * contact_mm / 10)
split_sheet = solve_sheet_resistance(69.0, 71.0)
rho_x, rho_y = sheet / np.sqrt(ratio), sheet * np.sqrt(ratio)

print(f"Each four-terminal reading: {reading:.1f} ohm")
print(f"Factor pi/ln 2: {np.pi / np.log(2):.4f}")
print(f"Sheet resistance: {sheet:.2f} ohm/sq")
print(f"Sheet resistance: {sheet / 1e3:.4f} kohm/sq")
print(f"Current: {current * 1e6:.0f} uA")
print(f"Measured voltage: {current * reading * 1e3:.2f} mV")
print("Network tests, finite-mesh values, true sheet resistance 1:")
print(f"  square, corner contacts: {solve_sheet_resistance(*square):.5f}")
print(f"  asymmetric readings: {uneven[0]:.4f}, {uneven[1]:.4f}")
print(f"  asymmetric contacts, result: {uneven_sheet:.5f}")
print(f"  notched sheet, result: {notch_sheet:.5f}")
print(f"  central hole one third wide, result: {hole_factor:.3f}")
print(f"Disc diameter: {diameter_mm:.1f} mm")
print(f"Contact length: {contact_mm:.1f} mm")
print(f"Contact-length loss, computed: {100 * contact_loss:.4f} %")
print(f"Contact-length loss, law: {100 * contact_law:.4f} %")
print(f"Corrected sheet: {sheet / (1 - contact_loss):.2f} ohm/sq")
print(f"Assumed electron density: {density_cm2:.1e} cm^-2")
print(f"Mobility: {mobility * 1e4:.0f} cm2/Vs")
print(f"Assumed graphene velocity: {velocity:.1e} m/s")
print(f"Mean free path: {free_path * 1e9:.1f} nm")
print(f"Fermi energy: {fermi / const.e:.3f} eV")
print(f"Temperature of use: {temperature:.0f} K")
print(f"Fermi energy / kT: {fermi / (const.k * temperature):.1f}")
print(f"Assumed substrate resistivity: {substrate_rho:.1e} ohm cm")
print(f"Assumed substrate thickness: {substrate_cm * 10:.2f} mm")
print(f"Substrate leakage / sheet current: {100 * leak:.4f} %")
print(f"Two-terminal sheet part: {two_terminal * sheet:.0f} ohm")
print(f"Joule power in sheet: {power * 1e6:.2f} uW")
print(f"Assumed thermal conductivity: {kappa:.1f} W/(cm K)")
print(f"Heating scale at a contact: {heating:.1e} K")
print(f"Assumed temperature coefficient: {100 * temp_coeff:.1f} %/K")
print(f"Sheet change for 1 K drift: {sheet * temp_coeff:.2f} ohm/sq")
print(f"Sheet from readings 69 and 71 ohm: {split_sheet:.2f} ohm/sq")
print(f"Anisotropy example rho_y/rho_x: {ratio:.1f}")
print(f"  rho_x, rho_y: {rho_x:.1f}, {rho_y:.1f} ohm/sq")
print(f"  square, corner R1: {aniso_corner[0] * sheet:.1f} ohm")
print(f"  square, corner R2: {aniso_corner[1] * sheet:.1f} ohm")
print(f"  square, mid-side R1: {aniso_mid[0] * sheet:.1f} ohm")
print(f"  square, mid-side R2: {aniso_mid[1] * sheet:.1f} ohm")
print("OK")
```

It prints:

```
Each four-terminal reading: 70.0 ohm
Factor pi/ln 2: 4.5324
Sheet resistance: 317.27 ohm/sq
Sheet resistance: 0.3173 kohm/sq
Current: 100 uA
Measured voltage: 7.00 mV
Network tests, finite-mesh values, true sheet resistance 1:
  square, corner contacts: 1.00050
  asymmetric readings: 0.2023, 0.2402
  asymmetric contacts, result: 1.00017
  notched sheet, result: 1.00060
  central hole one third wide, result: 1.776
Disc diameter: 10.0 mm
Contact length: 0.5 mm
Contact-length loss, computed: 0.0903 %
Contact-length loss, law: 0.0902 %
Corrected sheet: 317.55 ohm/sq
Assumed electron density: 1.0e+13 cm^-2
Mobility: 1967 cm2/Vs
Assumed graphene velocity: 1.0e+06 m/s
Mean free path: 72.6 nm
Fermi energy: 0.369 eV
Temperature of use: 300 K
Fermi energy / kT: 14.3
Assumed substrate resistivity: 1.0e+05 ohm cm
Assumed substrate thickness: 0.35 mm
Substrate leakage / sheet current: 0.0111 %
Two-terminal sheet part: 815 ohm
Joule power in sheet: 8.15 uW
Assumed thermal conductivity: 3.0 W/(cm K)
Heating scale at a contact: 5.4e-05 K
Assumed temperature coefficient: 0.2 %/K
Sheet change for 1 K drift: 0.63 ohm/sq
Sheet from readings 69 and 71 ohm: 317.24 ohm/sq
Anisotropy example rho_y/rho_x: 1.2
  rho_x, rho_y: 289.6, 347.5 ohm/sq
  square, corner R1: 51.8 ohm
  square, corner R2: 92.2 ohm
  square, mid-side R1: 70.0 ohm
  square, mid-side R2: 70.0 ohm
OK
```
